# Ballistic conductance limit of a contact to a parabolic band: test program

```python
"""Ballistic conductance per area of a three-dimensional parabolic band.

Result under test:
    G/A = e^2 m k T / (2 pi^2 hbar^3) * ln(1 + exp(eta)),
    eta = (mu - Ec) / (k T), two spins, every electron transmitted.
Limits: e^2 m (mu-Ec)/(2 pi^2 hbar^3) for eta >> 1, and
        e^2 n / sqrt(2 pi m k T) for eta << -1 (n = carrier density).
Energies are measured from the band edge Ec; SI units inside.
m_t, m_l: masses across and along the contact normal.
The GaN inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, h = const.e, const.hbar, const.h
kB, m0, eps0 = const.k, const.m_e, const.epsilon_0
NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def gauss_grid(upper):
    """Gauss-Legendre points and weights on [0, upper]."""
    return 0.5 * upper * (NODES + 1), 0.5 * upper * WEIGHTS


def conductance(eta, m_t, T):
    """Derived closed formula, S/m^2."""
    return (e**2 * m_t * kB * T / (2 * np.pi**2 * hbar**3)
            * np.logaddexp(0, eta))


def emitted_current(mu, m_t, m_l, T, transmission=None):
    """One-way current density from a direct k-space integral."""
    top = max(mu, 0) + 40 * kB * T
    kt, wt = gauss_grid(np.sqrt(2 * m_t * top) / hbar)
    kz, wz = gauss_grid(np.sqrt(2 * m_l * top) / hbar)
    ez = (hbar * kz)**2 / (2 * m_l)
    et = (hbar * kt)**2 / (2 * m_t)
    occupation = expit((mu - et[:, None] - ez[None, :]) / (kB * T))
    passed = 1.0 if transmission is None else transmission(ez)
    along = wz * hbar * kz / m_l * passed
    across = wt * 2 * np.pi * kt
    return 2 * e / (2 * np.pi)**3 * (across @ occupation @ along)


def conductance_from_bias(mu, m_t, m_l, T, transmission=None):
    """Net current between two reservoirs divided by a small bias."""
    bias = 0.01 * kB * T / e
    right = emitted_current(mu + e * bias / 2, m_t, m_l, T, transmission)
    left = emitted_current(mu - e * bias / 2, m_t, m_l, T, transmission)
    return (right - left) / bias


def thermal_average(func, eta):
    """Integral of func(x) * (-df/dx) over x = E/kT > 0."""
    y, w = gauss_grid(np.sqrt(max(eta, 0) + 50))
    x = y**2
    return np.sum(w * 2 * y * func(x) / (4 * np.cosh((x - eta) / 2)**2))


def k_squared(x, m, T, alpha=0.0):
    """k^2 for E(1 + alpha E) = hbar^2 k^2 / 2m, with E = x k T."""
    energy = x * kB * T
    return 2 * m * energy * (1 + alpha * energy) / hbar**2


def density(eta, m, T, alpha=0.0):
    return thermal_average(
        lambda x: k_squared(x, m, T, alpha)**1.5, eta) / (3 * np.pi**2)


def eta_from_density(n, m, T, alpha=0.0):
    return brentq(lambda s: np.log(density(s, m, T, alpha) / n), -30, 100,
                  xtol=1e-11)


# Central formula against the current difference at small bias.
# The finite bias alone gives a relative error up to 4e-6.
largest_error = 0.0
for T_test in (150.0, 300.0, 600.0):
    for eta_test in (-4.0, 0.0, 5.0, 15.0):
        for mt, ml in ((0.2 * m0, 0.2 * m0), (0.25 * m0, 0.15 * m0)):
            direct = conductance_from_bias(eta_test * kB * T_test,
                                           mt, ml, T_test)
            error = abs(direct / conductance(eta_test, mt, T_test) - 1)
            largest_error = max(largest_error, error)
assert largest_error < 2e-5

# Transverse modes counted one by one in a periodic square.
m = 0.20 * m0
side, mode_energy = 1e-6, 0.4 * e
step_energy = (hbar * 2 * np.pi / side)**2 / (2 * m)
integers = np.arange(-600, 601)
counted = np.count_nonzero(
    step_energy * (integers[:, None]**2 + integers[None, :]**2)
    < mode_energy)
mode_formula = side**2 * m * mode_energy / (2 * np.pi * hbar**2)
assert np.sqrt(mode_energy / step_energy) < 600
assert abs(counted / mode_formula - 1) < 2e-3

# Density from the usual density of states and occupation.
for eta_test in (-3.0, 4.0):
    dos_integral = quad(lambda y: 2 * y**2 * expit(eta_test - y**2),
                        0, 8, epsabs=1e-12)[0]
    dos_density = (2 * m * kB * 300)**1.5 / (2 * np.pi**2 * hbar**3)
    dos_density *= dos_integral
    assert abs(density(eta_test, m, 300) / dos_density - 1) < 1e-6

# Nondegenerate limit, with the density taken from its integral.
eta_low = -9.0
classical = e**2 * density(eta_low, m, 300) / np.sqrt(
    2 * np.pi * m * kB * 300)
direct = conductance_from_bias(eta_low * kB * 300, m, m, 300)
assert abs(direct / classical - 1) < np.exp(eta_low)

# Degenerate limit: fixed mu, then leading correction at fixed density.
mu_test = 20 * kB * 300
direct = conductance_from_bias(mu_test, m, m, 300)
assert abs(direct / (e**2 * m * mu_test / (2 * np.pi**2 * hbar**3))
           - 1) < 2e-5
eta_high = 25.0
kf_test = (3 * np.pi**2 * density(eta_high, m, 300))**(1 / 3)
t_ratio = kB * 300 / ((hbar * kf_test)**2 / (2 * m))
sharvin_test = 2 * e**2 / h * kf_test**2 / (4 * np.pi)
coefficient = (1 - conductance(eta_high, m, 300) / sharvin_test) / t_ratio**2
assert abs(coefficient / (np.pi**2 / 12) - 1) < 0.01

# Worked example: heavily doped n-type GaN.
T, n = 300.0, 1e26
eta = eta_from_density(n, m, T)
mu = eta * kB * T
kf = (3 * np.pi**2 * n)**(1 / 3)
ef = (hbar * kf)**2 / (2 * m)
G = conductance(eta, m, T)
sharvin = 2 * e**2 / h * kf**2 / (4 * np.pi)

# Depletion barrier: potential Vb (1-x/W)^2, Vb = barrier + mu.
barrier, eps_r = 0.6 * e, 9.5
Vb = barrier + mu
width = np.sqrt(2 * eps_r * eps0 * Vb / (e**2 * n))
E00 = hbar * e / 2 * np.sqrt(n / (m * eps_r * eps0))


def wkb_action(ez):
    en = np.clip(ez, 1e-12 * Vb, Vb)
    root = np.sqrt(Vb - en)
    return (np.sqrt(Vb) * root
            - en * np.log((np.sqrt(Vb) + root) / np.sqrt(en))) / E00


def wkb_transmission(ez):
    return np.exp(-wkb_action(ez))


turning = 1 - np.sqrt(mu / Vb)
action_direct = 2 * width * np.sqrt(2 * m * Vb) / hbar * quad(
    lambda s: np.sqrt(max((1 - s)**2 - mu / Vb, 0)), 0, turning)[0]
assert abs(action_direct / wkb_action(mu) - 1) < 1e-6

ez_grid, ez_weight = gauss_grid(mu + 40 * kB * T)
supply = np.sum(ez_weight * wkb_transmission(ez_grid)
                * expit((mu - ez_grid) / (kB * T)))
G_barrier = e**2 * m / (2 * np.pi**2 * hbar**3) * supply
G_barrier_direct = conductance_from_bias(mu, m, m, T, wkb_transmission)
assert abs(G_barrier_direct / G_barrier - 1) < 1e-4

# Velocity mismatch: match wave and flux at an abrupt interface.
metal_ef = 7.0 * e
v_semi = hbar * kf / m
v_metal = np.sqrt(2 * metal_ef / m0)
r_amp, t_amp = np.linalg.solve([[1, -1], [v_semi, v_metal]], [-1, v_semi])
T_step = t_amp**2 * v_metal / v_semi
assert abs(r_amp**2 + T_step - 1) < 1e-12
assert abs(T_step - 4 * v_semi * v_metal / (v_semi + v_metal)**2) < 1e-12

# Scattering: length whose bulk resistance equals the ballistic one.
mobility = 100e-4
equal_length = n * e * mobility / G
free_path = v_semi * mobility * m / e
assert abs(equal_length / (4 / 3 * free_path) - 1) < 0.01

# Nonparabolic band, two-band estimate of alpha from the gap.
gap = 3.4 * e
alpha = (1 - m / m0)**2 / gap


def conductance_nonparabolic(s):
    return 2 * e**2 / h * thermal_average(
        lambda x: k_squared(x, m, T, alpha), s) / (4 * np.pi)


eta_np = eta_from_density(n, m, T, alpha)
np_fixed_n = conductance_nonparabolic(eta_np) / G
np_fixed_mu = conductance_nonparabolic(eta) / G
assert abs(np_fixed_n - 1) < 0.01 < np_fixed_mu - 1

# Anisotropy at fixed density and fixed density-of-states mass m.
mass_ratio = 1.1
m_l = m * mass_ratio**(-2 / 3)
m_t = mass_ratio * m_l
aniso = conductance_from_bias(mu, m_t, m_l, T) / G
assert abs(aniso - mass_ratio**(1 / 3)) < 1e-4

print(f"largest relative error, central formula: {largest_error:.1e}")
print(f"modes counted, 1 um square, 0.4 eV: {counted}")
print(f"modes from formula: {mode_formula:.1f}")
print(f"fixed-density coefficient, numerical: {coefficient:.4f}")
print(f"pi^2/12: {np.pi**2 / 12:.4f}")
print("eta | ln(1+exp(eta)) | exp(eta)")
for s in (-4, -2, 0, 2, 4):
    print(f"{s:3d} | {np.logaddexp(0, s):.5f} | {np.exp(s):.5f}")
print("GaN example")
print(f"mass: {m / m0:.2f} m0; temperature: {T:.0f} K")
print(f"carrier density: {n * 1e-6:.1e} cm^-3")
print(f"thermal energy kT: {kB * T / e:.5f} eV")
print(f"Fermi wavevector: {kf * 1e-9:.4f} nm^-1")
print(f"zero-temperature Fermi energy: {ef / e:.4f} eV")
print(f"mu - Ec at 300 K: {mu / e:.4f} eV")
print(f"eta: {eta:.3f}")
print(f"prefactor (eta-independent): {G / np.logaddexp(0, eta) * 1e-4:.4e}"
      " S/cm^2")
print(f"modes per area per spin, T=0: {kf**2 / (4 * np.pi) * 1e-18:.4f}"
      " nm^-2")
print(f"conductance quantum 2e^2/h: {2 * e**2 / h:.4e} S")
print(f"G/A: {G * 1e-4:.4e} S/cm^2")
print(f"Sharvin G/A: {sharvin * 1e-4:.4e} S/cm^2")
print(f"G/Sharvin: {G / sharvin:.5f}")
print(f"limiting contact resistivity: {1e4 / G:.3e} ohm cm^2")
print("n (cm^-3) | eta | G/A (S/cm^2) | G/Sharvin | G/classical")
for exponent in (17, 18, 19, 20):
    n_row = 10.0**(exponent + 6)
    eta_row = eta_from_density(n_row, m, T)
    G_row = conductance(eta_row, m, T)
    kf_row = (3 * np.pi**2 * n_row)**(1 / 3)
    sh_row = 2 * e**2 / h * kf_row**2 / (4 * np.pi)
    cl_row = e**2 * n_row / np.sqrt(2 * np.pi * m * kB * T)
    print(f"1e{exponent} | {eta_row:.3f} | {G_row * 1e-4:.3e} | "
          f"{G_row / sh_row:.4f} | {G_row / cl_row:.4f}")
for exponent in (17, 20):
    n_row = 10.0**(exponent + 6)
    hot = conductance(eta_from_density(n_row, m, 600.0), m, 600.0)
    cold = conductance(eta_from_density(n_row, m, T), m, T)
    print(f"G(600 K)/G(300 K) at 1e{exponent} cm^-3: {hot / cold:.4f}")
print("Neglected effects, GaN at 1e20 cm^-3")
print(f"barrier above mu: {barrier / e:.2f} eV; eps_r: {eps_r:.1f}")
print(f"depletion width: {width * 1e9:.2f} nm")
print(f"tunnelling energy E00: {E00 / e:.4f} eV")
print(f"WKB transmission at Ez = mu: {wkb_transmission(mu):.4f}")
print(f"G with barrier / ballistic G: {G_barrier / G:.4f}")
print(f"contact resistivity with barrier: {1e4 / G_barrier:.2e} ohm cm^2")
print(f"metal Fermi energy: {metal_ef / e:.1f} eV")
print(f"interface transmission, normal incidence: {T_step:.3f}")
print(f"mobility: {mobility * 1e4:.0f} cm^2/Vs")
print(f"mean free path: {free_path * 1e9:.2f} nm")
print(f"length of equal bulk resistance: {equal_length * 1e9:.2f} nm")
print(f"gap: {gap / e:.1f} eV; nonparabolicity: {alpha * e:.3f} 1/eV")
print(f"nonparabolic/parabolic G, fixed density: {np_fixed_n:.4f}")
print(f"nonparabolic/parabolic G, fixed mu: {np_fixed_mu:.4f}")
print(f"mass ratio m_t/m_l: {mass_ratio:.2f}; G ratio: {aniso:.4f}")
print("tests ok")
```

Printed output:

```
largest relative error, central formula: 4.1e-06
modes counted, 1 um square, 0.4 eV: 167085
modes from formula: 167092.6
fixed-density coefficient, numerical: 0.8244
pi^2/12: 0.8225
eta | ln(1+exp(eta)) | exp(eta)
 -4 | 0.01815 | 0.01832
 -2 | 0.12693 | 0.13534
  0 | 0.69315 | 1.00000
  2 | 2.12693 | 7.38906
  4 | 4.01815 | 54.59815
GaN example
mass: 0.20 m0; temperature: 300 K
carrier density: 1.0e+20 cm^-3
thermal energy kT: 0.02585 eV
Fermi wavevector: 1.4360 nm^-1
zero-temperature Fermi energy: 0.3928 eV
mu - Ec at 300 K: 0.3914 eV
eta: 15.140
prefactor (eta-independent): 8.3673e+07 S/cm^2
modes per area per spin, T=0: 0.1641 nm^-2
conductance quantum 2e^2/h: 7.7481e-05 S
G/A: 1.2668e+09 S/cm^2
Sharvin G/A: 1.2714e+09 S/cm^2
G/Sharvin: 0.99641
limiting contact resistivity: 7.894e-10 ohm cm^2
n (cm^-3) | eta | G/A (S/cm^2) | G/Sharvin | G/classical
1e17 | -3.095 | 3.704e+06 | 0.2913 | 0.9935
1e18 | -0.652 | 3.509e+07 | 0.5947 | 0.9413
1e19 | 2.983 | 2.537e+08 | 0.9262 | 0.6805
1e20 | 15.140 | 1.267e+09 | 0.9964 | 0.3398
G(600 K)/G(300 K) at 1e17 cm^-3: 0.7101
G(600 K)/G(300 K) at 1e20 cm^-3: 0.9889
Neglected effects, GaN at 1e20 cm^-3
barrier above mu: 0.60 eV; eps_r: 9.5
depletion width: 3.23 nm
tunnelling energy E00: 0.1347 eV
WKB transmission at Ez = mu: 0.0670
G with barrier / ballistic G: 0.0200
contact resistivity with barrier: 3.95e-08 ohm cm^2
metal Fermi energy: 7.0 eV
interface transmission, normal incidence: 0.905
mobility: 100 cm^2/Vs
mean free path: 9.45 nm
length of equal bulk resistance: 12.65 nm
gap: 3.4 eV; nonparabolicity: 0.188 1/eV
nonparabolic/parabolic G, fixed density: 0.9989
nonparabolic/parabolic G, fixed mu: 1.0747
mass ratio m_t/m_l: 1.10; G ratio: 1.0323
tests ok
```
